# Does sublattice relaxation destabilise an hcp metal under pressure?

**Question.** I'm modelling an hcp metal, meant as a simple stand-in for Ti or Zr under hydrostatic pressure $p$. The primitive cell holds two like atoms, on sublattices A and B. All material parameters below are assumed, not measured.

With the sublattices clamped, meaning that both follow the homogeneous strain, the elastic constants are

- $C^0_{11}$ = 170 GPa, $C^0_{12}$ = 90 GPa, $C^0_{13}$ = 80 GPa
- $C^0_{33}$ = 190 GPa, $C^0_{44}$ = 50 GPa

These are second strain derivatives of $(E+pV)/V_0$, where $V_0$ is the equilibrium volume at pressure $p$. I take them as independent of $p$.

For a relative sublattice shift $\mathbf u$, the stiffness per volume is $K(p)=K_0-\kappa p$ in the basal plane and $K_z$ along $c$, with

- $K_0$ = 8 GPa/Å², $\kappa$ = 0.2 Å⁻², $K_z$ = 12 GPa/Å²
- a strain–shift coupling $D$ = 9 GPa/Å, independent of $p$

What are the relaxed elastic constants at $p$ = 10 GPa, how far do the sublattices shift under an engineering shear $\gamma=2\varepsilon_{xy}$ = 0.01, and at what pressure does the crystal become unstable?

---

**Answer.** The relaxed crystal becomes unstable at 29.9 GPa, while $K$ and all the clamped stability criteria are still positive. Here is the derivation.

### 1. Eliminate the shift

Use the Voigt strain $e=(\varepsilon_{xx},\varepsilon_{yy},\varepsilon_{zz},2\varepsilon_{yz},2\varepsilon_{xz},2\varepsilon_{xy})$. Let $\mathbf u$ be the shift of B relative to A beyond the homogeneous strain. At equilibrium the linear terms vanish, so to second order the change of $(E+pV)/V_0$ is

$$g=\tfrac12 e^TC^0e+u^T\mathsf D e+\tfrac12u^T\mathsf K u .$$

For invertible $\mathsf K$, completing the square gives

$$g=\tfrac12e^TCe+\tfrac12(u+\mathsf K^{-1}\mathsf De)^T\mathsf K(u+\mathsf K^{-1}\mathsf De),\qquad C=C^0-\mathsf D^T\mathsf K^{-1}\mathsf D .$$

If $\mathsf K>0$ and $C>0$ (positive definite), then $g>0$ for every nonzero $(e,u)$. Conversely, setting $e=0$ shows that $\mathsf K>0$ is necessary, and setting $u=-\mathsf K^{-1}\mathsf De$ shows that $C>0$ is necessary. With $\mathsf K>0$ the subtracted term is never negative, so relaxation cannot stiffen any strain.

### 2. Use the hcp symmetry

Take $z$ along $c$ and $x$ along a shortest in-plane lattice vector. Three operations about an A atom map each sublattice onto itself: rotation by $2\pi/3$ about $z$, and the mirrors $z\to-z$ and $x\to-x$.

- **Shift along $c$.** The mirror $z\to-z$ lets $u_z$ couple only to $\varepsilon_{xz}$ and $\varepsilon_{yz}$. These average to zero over the three rotations while $u_z$ is unchanged, so $u_z$ has no coupling.
- **In-plane shift.** The same mirror excludes $\varepsilon_{xz}$ and $\varepsilon_{yz}$. Under the rotation, $u_x+iu_y$ gains a phase $e^{2\pi i/3}$ and $\varepsilon_{xx}-\varepsilon_{yy}+2i\varepsilon_{xy}$ gains $e^{4\pi i/3}$. Their product is invariant. Coupling to $\varepsilon_{zz}$ or $\varepsilon_{xx}+\varepsilon_{yy}$ is not.

The mirror $x\to-x$ keeps the imaginary part of that product, leaving

$$u^T\mathsf De=D\,[\,2u_x\varepsilon_{xy}+u_y(\varepsilon_{xx}-\varepsilon_{yy})\,].$$

The same operations make $\mathsf K=\mathrm{diag}(K,K,K_z)$. Minimising over $\mathbf u$ gives

$$u_x=-\frac{D\gamma}{K},\qquad u_y=-\frac{D(\varepsilon_{xx}-\varepsilon_{yy})}{K},$$

$$C_{11}=C^0_{11}-\frac{D^2}{K},\quad C_{12}=C^0_{12}+\frac{D^2}{K},\quad C_{66}=\frac{C_{11}-C_{12}}2=C^0_{66}-\frac{D^2}{K}.$$

So $C_{11}-C_{12}$ falls by $2D^2/K$, while $C_{11}+C_{12}$, $C_{13}$, $C_{33}$ and $C_{44}$ are unchanged.

### 3. Put in the numbers

At 10 GPa:

- $K$ = 8 GPa/Å² − (0.2 Å⁻²)(10 GPa) = 6.00 GPa/Å²
- $D^2/K$ = (9 GPa/Å)² / (6.00 GPa/Å²) = 13.5 GPa

| Constant | Clamped (GPa) | Relaxed (GPa) |
|---|---:|---:|
| $C_{11}$ | 170 | 156.5 |
| $C_{12}$ | 90 | 103.5 |
| $C_{66}$ | 40.0 | 26.5 |
| $C_{13}$ | 80 | 80 |
| $C_{33}$ | 190 | 190 |
| $C_{44}$ | 50 | 50 |

For the stated shear, $u_x=-D\gamma/K$ = −0.0150 Å. The minus sign belongs to the assumed positive $D$.

### 4. Find the instability

For a hexagonal crystal, $C>0$ means

$$C_{44}>0,\quad C_{66}>0,\quad C_{33}>0,\quad (C_{11}+C_{12})C_{33}>2C_{13}^2 .$$

Relaxation leaves all but the second unchanged. The last one holds here: its left side is 4.94 × 10⁴ GPa² and its right side is 1.28 × 10⁴ GPa². Since $K_z>0$ too, the limit comes from $C_{66}=0$:

$$K_c=\frac{D^2}{C^0_{66}},\qquad p_c=\frac{K_0-K_c}{\kappa}.$$

- $K_c$ = (9 GPa/Å)² / (40.0 GPa) = 2.02 GPa/Å²
- $p_c$ = (8 − 2.02) GPa/Å² / (0.2 Å⁻²) = **29.9 GPa**

The model is therefore stable at 10 GPa. The optical stiffness $K$ itself would vanish only at $K_0/\kappa$ = 40.0 GPa. Between these two pressures, checking $C^0$ and $\mathsf K$ separately would wrongly pass the crystal as stable. The coupled test $C>0$ catches the shear instability.

These results cover small homogeneous strains and uniform sublattice shifts at fixed hydrostatic pressure.